# The density matrix functional of the Hubbard dimer

Two electrons occupy two sites. Each site carries one real orbital, and the two orbitals are orthonormal. In this basis the one-electron Hamiltonian is

$$h=\begin{pmatrix}-\Delta/2&-t\\-t&\Delta/2\end{pmatrix},$$

with real hopping $t$ and real site-energy difference $\Delta$. Two electrons on the same site repel with energy $U>0$, and electrons on different sites do not interact.

A singlet has a symmetric spatial wave function $\psi_{ij}$, the amplitude for the first electron on site $i$ and the second on site $j$. We take $\psi$ real, with $\sum_{ij}\psi_{ij}^2=1$, and an ensemble means a mixture of such real singlets. The Hamiltonian is a real symmetric matrix on the singlet space, so its lowest singlet eigenvalue $E_0$ has a real eigenvector.

The one-particle density matrix per spin is $\gamma_{ij}=\sum_k\psi_{ik}\psi_{jk}$. It is symmetric with unit trace, and we describe it by

$$x=\gamma_{11}-\tfrac12,\qquad y=\gamma_{12},\qquad R=\sqrt{x^2+y^2}.$$

Its eigenvalues, the natural occupations per spin, are $n_\pm=\tfrac12\pm R$.

## Problem 1. The energy of a real singlet

Write the general real singlet as

$$\psi=\frac1{\sqrt2}\begin{pmatrix}p+q&c\\c&p-q\end{pmatrix},\qquad p^2+q^2+c^2=1 .$$

Express $x$, $y$, the double occupancy $D=\psi_{11}^2+\psi_{22}^2$ and the energy through $p,q,c$, and find a bound on $R$.

**Solution.** Since $\psi$ is symmetric, $\gamma$ is the matrix square $\psi^2$. Its elements are $\gamma_{11}=\tfrac12[(p+q)^2+c^2]=\tfrac12+pq$ and $\gamma_{12}=pc$. Hence

$$x=pq,\qquad y=pc,\qquad D=p^2+q^2=1-c^2. \tag{1}$$

The two electrons contribute the one-particle energy $2\,\mathrm{tr}(h\gamma)$, and the interaction contributes $UD$:

$$E=-4ty-2\Delta x+UD. \tag{2}$$

From (1) and the normalisation,

$$R^2=p^2(q^2+c^2)=p^2(1-p^2)\le\tfrac14 . \tag{3}$$

The point $(x,y)$ therefore lies in the disc $R\le\tfrac12$.

## Problem 2. The constrained search

Define the pure-state functional $W(x,y)$ as the minimum of $UD$ over all real singlets with the given $x$ and $y$. Find $W$ on the whole disc, and show that it determines $E_0$.

**Solution.** Let $0<R\le\tfrac12$. Equation (3) is a quadratic equation for $p^2$, with the positive roots

$$P_\pm=\tfrac12\left(1\pm\sqrt{1-4R^2}\right),\qquad P_+P_-=R^2 .$$

For either root, (1) fixes $q=x/p$ and $c=y/p$. The resulting state is normalised, because $P_\pm+R^2/P_\pm=P_\pm+P_\mp=1$. Up to an overall sign, the search thus runs over two states, which coincide at $R=\tfrac12$.

Their double occupancies are $D=1-y^2/P_\pm$, so the smaller root gives the minimum. The two expressions for $D$ in (1) yield

$$\frac WU=1-\frac{y^2}{P_-}=P_-+\frac{x^2}{P_-}. \tag{4}$$

Inserting $1/P_-=P_+/R^2$ in the first form gives

$$\boxed{W(x,y)=U\,\frac{x^2+\tfrac12y^2\left(1-\sqrt{1-4R^2}\right)}{R^2}} \tag{5}$$

for $R>0$. At the origin the state $p=q=0$, $c=1$ is admissible and has $D=0$. Since $D\ge0$, it follows that $W(0,0)=0$.

Every point of the disc thus belongs to a real singlet. The first two terms of (2) are fixed by $x$ and $y$, so the Rayleigh–Ritz minimisation can be done in two stages, first at fixed $(x,y)$ and then over the disc:

$$E_0=\min_{R\le1/2}\left[-4ty-2\Delta x+W(x,y)\right]. \tag{6}$$

The same function $W$ serves for all $t$ and $\Delta$.

## Problem 3. The shape of the functional

Evaluate $W$ on the boundary of the disc, on the axis $y=0$ and near the origin. Is $W$ convex?

**Solution.** On the boundary, $\gamma$ has the eigenvalues 1 and 0. Since $\gamma=\psi^2$, the wave function is $\psi_{ij}=\pm\phi_i\phi_j$ with a normalised orbital $\phi$. These are the restricted Hartree–Fock states. With $x^2+y^2=\tfrac14$, equation (5) becomes

$$W=U(4x^2+2y^2)=U\left(\tfrac12+2x^2\right). \tag{7}$$

On the axis $y=0$, equation (5) gives $W=U$ for every $x\ne0$.

Along a ray $x=R\cos\varphi$, $y=R\sin\varphi$, the factor $1-\sqrt{1-4R^2}$ vanishes as $R\to0$, and $W\to U\cos^2\varphi$. The limit depends on the direction, so $W$ is discontinuous at the origin.

Convexity would require $W(\tfrac14,0)$ to be at most the mean of $W(0,0)=0$ and $W(\tfrac12,0)=U$. Since $W(\tfrac14,0)=U>U/2$, the functional is not convex.

## Problem 4. The ensemble functional

An ensemble contains states $(p_k,q_k,c_k)$ with weights $w_k\ge0$ that sum to one. Its $x$, $y$ and $D$ are the weighted means of those of its members. Find $W_{\rm e}(x,y)$, the minimum of $UD$ over all ensembles with the given $x$ and $y$.

**Solution.** The disc is convex, so ensembles fill the same disc as pure states. At the origin $W_{\rm e}=0$, because $D\ge0$ and $W(0,0)=0$. For $R>0$ we derive a lower bound and then construct an ensemble that attains it.

Put $P=\sum_kw_kp_k^2$, $Q=\sum_kw_kq_k^2$ and $C=\sum_kw_kc_k^2$, so that $P+Q+C=1$ and $D=P+Q$. The Cauchy–Schwarz inequality applied to (1) gives

$$x^2\le PQ,\qquad y^2\le PC .$$

The sum of these inequalities is $R^2\le P(1-P)$, which implies $P\ge P_->0$. The first of them also gives

$$D\ge f(P)\equiv P+\frac{x^2}{P}=2|x|+\frac{(P-|x|)^2}{P}. \tag{8}$$

The function $f$ has its minimum $2|x|$ at $P=|x|$ and increases for larger $P$. There are two cases.

*Case $P_-\ge|x|$.* Here $D\ge f(P_-)$, and $f(P_-)=W/U$ by (4). The pure state of Problem 2 attains this bound, so $W_{\rm e}=W$.

*Case $P_-<|x|$.* Both $P_-$ and $|x|$ lie in $[0,\tfrac12]$, where $P(1-P)$ increases. The condition is therefore equivalent to $R^2<|x|(1-|x|)$, that is, to

$$y^2<y_0^2,\qquad y_0=\sqrt{|x|(1-2|x|)} .$$

Consider the two normalised states

$$p=\sqrt{|x|},\qquad q=\mathrm{sgn}(x)\sqrt{|x|},\qquad c=\pm\sqrt{1-2|x|}.$$

They lie at $(x,\pm y_0)$, and both have $D=2|x|$. Their mixture with the positive weights $w_\pm=\tfrac12(1\pm y/y_0)$ lies at $(x,y)$ and attains the bound $D\ge2|x|$ of (8).

Together the two cases give

$$\boxed{W_{\rm e}(x,y)=\begin{cases}2U|x|,&y^2<|x|(1-2|x|),\\W(x,y),&\text{elsewhere in the disc.}\end{cases}} \tag{9}$$

Completing the square turns the first condition into $16\left(|x|-\tfrac14\right)^2+8y^2<1$. It describes the interiors of two ellipses, centred at $(\pm\tfrac14,0)$, which touch at the origin.

## Problem 5. The convex envelope

Show that $W_{\rm e}$ is the lower convex envelope of $W$, the largest convex function on the disc that nowhere exceeds $W$. Show also that it gives the same $E_0$, and that no real pure ground state has its density matrix inside the ellipses.

**Solution.** Mixing the optimal ensembles of two points with weights $\lambda$ and $1-\lambda$ gives an admissible ensemble for the corresponding intermediate point. Its interaction energy is the weighted mean of the two values of $W_{\rm e}$, and the minimum at that point cannot be larger. Thus $W_{\rm e}$ is convex. A pure state is an ensemble with one member, so $W_{\rm e}\le W$.

Now let $g$ be any convex function with $g\le W$. Outside the ellipses and on them, $g\le W=W_{\rm e}$. At the points $(x,\pm y_0)$ we have $P_-=|x|$, and (4) gives $W=2U|x|$. Inside the ellipses, convexity of $g$ then implies

$$g(x,y)\le w_+W(x,y_0)+w_-W(x,-y_0)=2U|x|=W_{\rm e}(x,y).$$

Hence $g\le W_{\rm e}$ on the whole disc, and $W_{\rm e}$ is the envelope.

The energy of an ensemble is a weighted mean of pure-state energies, each at least $E_0$, and the ground state attains $E_0$. Replacing $W$ by $W_{\rm e}$ in (6) therefore leaves the minimum unchanged.

Inside the ellipses, (4) and (8) give

$$W-W_{\rm e}=U\,\frac{(P_--|x|)^2}{P_-}>0 .$$

A real pure state there has a higher energy than the optimal ensemble with the same $\gamma$. Its energy exceeds $E_0$, whatever the values of $t$ and $\Delta$.

## Problem 6. The symmetric dimer

Carry out the minimisation (6) for $\Delta=0$ and $t>0$.

**Solution.** At fixed $y\ne0$, the root $P_-$ increases with $|x|$, and so does $W=U(1-y^2/P_-)$. At $y=0$, $W$ is zero for $x=0$ and equals $U$ otherwise. The minimum therefore lies on the line $x=0$. This line does not enter the ellipses, so on it

$$W=W_{\rm e}=\frac U2\left(1-\sqrt{1-4y^2}\right).$$

Put $2y=\sin\theta$ with $|\theta|\le\pi/2$. The energy becomes

$$E(\theta)=\frac U2-2t\sin\theta-\frac U2\cos\theta .$$

With $\Omega=\sqrt{U^2/4+4t^2}$, the combination $2t\sin\theta+(U/2)\cos\theta$ reaches its maximum $\Omega$ at $\sin\theta=2t/\Omega$, $\cos\theta=U/(2\Omega)$. This angle lies in the allowed interval, and

$$\boxed{E_0=\frac U2-\sqrt{\frac{U^2}{4}+4t^2}} \tag{10}$$

In terms of $u=U/t$, the minimising state has

$$y=\frac{2}{\sqrt{u^2+16}},\qquad D=\frac12\left(1-\frac{u}{\sqrt{u^2+16}}\right). \tag{11}$$

For $U>0$ we have $y<\tfrac12$, so the ground state lies in the interior of the disc and is not a restricted Hartree–Fock state.

## Problem 7. A model of H₂

Model H₂ as the symmetric dimer with one orbital on each nucleus, omitting all other energy terms, including the repulsion of the nuclei. For $U/t$ from 1 to 20, find the natural occupations, the double occupancy, the ground-state energy and the correlation energy $E_{\rm c}=E_0-E_{\rm HF}$, where $E_{\rm HF}$ is the restricted Hartree–Fock energy. Find also the singlet–triplet gap and its form at large $U/t$.

**Solution.** At $x=0$ the natural orbitals are the bonding and antibonding combinations $(1,\pm1)/\sqrt2$, with occupations $n_\pm=\tfrac12\pm y$ per spin.

The restricted Hartree–Fock energy is the minimum of $-4ty+U(\tfrac12+2x^2)$ on the boundary of the disc, by (7). Both terms are smallest at $x=0$, $y=\tfrac12$, so

$$E_{\rm HF}=\frac U2-2t,\qquad E_{\rm c}=2t-\sqrt{\frac{U^2}{4}+4t^2}.$$

These expressions, with (10) and (11), give the following values for the model.

| $U/t$ | $n_+$ | $n_-$ | $D$ | $E_0/t$ | $E_{\rm HF}/t$ | $E_{\rm c}/t$ |
|---|---|---|---|---|---|---|
| 1 | 0.985 | 0.015 | 0.3787 | -1.562 | -1.500 | -0.062 |
| 2 | 0.947 | 0.053 | 0.2764 | -1.236 | -1.000 | -0.236 |
| 5 | 0.812 | 0.188 | 0.1096 | -0.702 | 0.500 | -1.202 |
| 10 | 0.686 | 0.314 | 0.0358 | -0.385 | 3.000 | -3.385 |
| 20 | 0.598 | 0.402 | 0.0097 | -0.198 | 8.000 | -8.198 |

As $U/t$ grows, the density matrix moves along $x=0$ toward the centre of the disc, and both occupations tend to $\tfrac12$. Across the table the double occupancy falls from 0.379 to 0.00971, while its restricted Hartree–Fock value stays at $\tfrac12$.

A triplet has the antisymmetric spatial function $\psi_{12}=-\psi_{21}=1/\sqrt2$. It has no double occupancy and fills each of the two orbitals once, so its energy is $\mathrm{tr}\,h=0$. Since $E_0<0$ by (10), the singlet is the ground state and the singlet–triplet gap is $-E_0$. The restricted Hartree–Fock singlet lies above the triplet for $U/t>4$.

For large $U/t$, equation (11) gives, to leading order, the hopping energy $-4ty\simeq-8t^2/U$ and the interaction energy $W\simeq4t^2/U$. Expanding (10) one order further gives the gap

$$-E_0=\frac{4t^2}{U}-\frac{16t^4}{U^3}+O\!\left(\frac{t^6}{U^5}\right).$$

At $U/t$ = 20 the gap of the model is 0.1980 $t$, and the leading term $4t^2/U$ exceeds it by 0.99 percent.